\section*{Inverse-Volume Energy Error of a Yukawa-Screened Periodic Charge, part 1}

(Sections cited here and not found follow in the second part.)

\section{The periodic Yukawa charge}

\subsection{A number to explain}

Consider a singly charged donor-like defect in a model of heavily n-doped SiC, repeated periodically in cubic cells of side 4 nm. Free carriers screen it over a length of 0.61 nm. The direct interaction with all its periodic images is 0.18 meV. Yet if the energy is calculated from a reciprocal-space sum without its zero-wavevector term, it differs from the energy of an isolated defect by $-5.1$ meV. The error is about thirty times the image energy and has the opposite sign. In a 6 nm cell the image energy has fallen by a factor of about forty, while the error has fallen by a factor of about three.

The images are therefore not the source of most of the error. The source is the omitted term, whose size follows from the Fourier transform of the interaction.

\subsection{Model and conventions}

A point charge $Ze$ sits at the centre of a cubic cell of side $L$ and volume $\Omega=L^3$. The lattice vectors are $\mathbf R$ and the reciprocal vectors are $\mathbf G=2\pi\mathbf n/L$, with $\mathbf n$ a vector of integers. Potentials are expressed as the potential energy of a positive elementary test charge, so they carry units of energy. The potential of one isolated charge is
\begin{equation}
\phi_{\rm iso}(r)=ZC\,\frac{e^{-\kappa r}}{r},\qquad
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}.
\label{yuk}
\end{equation}
Here $\varepsilon_r$ is the dielectric constant of the host without free carriers, and $\kappa$ is the inverse screening length. Both are held fixed when $L$ changes.

The medium is assumed to respond linearly. If the charge is built up as $\lambda Z$, with $\lambda$ running from 0 to 1, the potential acting on it is proportional to $\lambda$. The work of adding $Z\,d\lambda$ is $Z\lambda\phi\,d\lambda$, and its integral is
\begin{equation}
E=\int_0^1 Z\lambda\phi\,d\lambda=\tfrac12 Z\phi .
\label{half}
\end{equation}
The potential $\phi$ is taken at the charge. For a point charge this energy diverges, but the divergence is the same in the periodic and the isolated system. The quantity of interest is their difference $\Delta E$, which is finite.

\subsection{The interaction in reciprocal space}

The Fourier transform of the Yukawa function follows from the angular integral
$\int e^{-i\mathbf k\cdot\mathbf r}\,d\Omega_r=4\pi\sin(kr)/(kr)$:
\begin{align}
\int\frac{e^{-\kappa r}}{r}e^{-i\mathbf k\cdot\mathbf r}\,d^3r
&=\frac{4\pi}{k}\int_0^\infty e^{-\kappa r}\sin(kr)\,dr \notag\\
&=\frac{4\pi}{k}\,{\rm Im}\,\frac{1}{\kappa-ik}
=\frac{4\pi}{k^2+\kappa^2}.
\label{ft}
\end{align}
At $k=0$ this equals $4\pi/\kappa^2$, which is finite. For the bare Coulomb interaction, $\kappa=0$, the corresponding value diverges, and a periodic net charge then has no finite energy unless something compensates it. With Yukawa screening at fixed $\kappa$ no such compensation is needed.

Now sum the potential over the lattice. The function
$\phi(\mathbf r)=ZC\sum_{\mathbf R}e^{-\kappa|\mathbf r-\mathbf R|}/|\mathbf r-\mathbf R|$ has the period of the lattice, so it is a Fourier series in $\mathbf G$. Its coefficient is
\begin{align}
\phi_{\mathbf G}
&=\frac1\Omega\int_{\rm cell}\phi(\mathbf r)e^{-i\mathbf G\cdot\mathbf r}\,d^3r \notag\\
&=\frac{ZC}{\Omega}\int_{\rm all\ space}\frac{e^{-\kappa r}}{r}
e^{-i\mathbf G\cdot\mathbf r}\,d^3r
=\frac{4\pi ZC}{\Omega(G^2+\kappa^2)}.
\label{coef}
\end{align}
In the second line each term of the lattice sum was shifted by its own $\mathbf R$. The factor $e^{-i\mathbf G\cdot\mathbf R}$ is 1, and the shifted cells together fill all space. Hence
\begin{equation}
\sum_{\mathbf R}\frac{e^{-\kappa|\mathbf r-\mathbf R|}}{|\mathbf r-\mathbf R|}
=\frac{4\pi}{\Omega}\sum_{\mathbf G}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2+\kappa^2}.
\label{poisson}
\end{equation}

\subsection{The energy error}

Let $\phi'$ be the potential computed without the $\mathbf G=0$ term. From \eqref{coef},
\begin{equation}
\phi'(\mathbf r)=\phi(\mathbf r)-\frac{4\pi ZC}{\kappa^2\Omega}.
\label{shift}
\end{equation}
Subtract the isolated potential, let $\mathbf r$ approach the charge, and multiply by $Z/2$ as in \eqref{half}. The $\mathbf R=0$ term of $\phi$ cancels against $\phi_{\rm iso}$, and there remains
\begin{equation}
\boxed{\;
\Delta E=-\frac{2\pi Z^2C}{\kappa^2\Omega}
+\frac{Z^2C}{2}\sum_{\mathbf R\ne0}\frac{e^{-\kappa R}}{R}\; }
\label{main}
\end{equation}
If the $\mathbf G=0$ term is kept, the first part is absent and the error is the image sum alone.

To bound that sum, write $R=nL$, where $n=|\mathbf n|\ge1$. For $\kappa L\ge1$,
\begin{equation}
\sum_{\mathbf R\ne0}\frac{e^{-\kappa R}}{R}
\le\frac{e^{-\kappa L}}{L}\sum_{\mathbf n\ne0}e^{-\kappa L(n-1)}
\le\frac{e^{-\kappa L}}{L}\sum_{\mathbf n\ne0}e^{-(n-1)} .
\label{bound}
\end{equation}
The last sum is a finite number that does not depend on $L$, so the images are exponentially small. For large $\kappa L$ the six nearest neighbours dominate, and the image energy tends to $3Z^2Ce^{-\kappa L}/L$. The first part of \eqref{main} falls as $L^{-3}$ and is eventually the larger by any chosen factor.

\subsection{A charge of finite width}

A Gaussian charge makes both the isolated energy and the reciprocal sum finite, so the two can be evaluated separately. Let its density be $Z(2\pi s^2)^{-3/2}e^{-r^2/2s^2}$. Its Fourier transform is $Ze^{-k^2s^2/2}$, and the energy, half the integral of density times potential, becomes
\begin{equation}
E_{\rm per}=\frac{2\pi Z^2C}{\Omega}\sum_{\mathbf G}
\frac{e^{-G^2s^2}}{G^2+\kappa^2}.
\label{gauss}
\end{equation}
The $\mathbf G=0$ term is the same as for a point charge, because it depends on the total charge and not on its shape.

For the isolated energy we need the distribution of the separation $\mathbf t$ between two points drawn from the Gaussian. The variances add, so this is $g(t)=(4\pi s^2)^{-3/2}e^{-t^2/4s^2}$, and
\begin{equation}
E_{\rm iso}=\frac{Z^2C}{2}\int_0^\infty4\pi t^2g(t)\frac{e^{-\kappa t}}{t}\,dt .
\label{iso}
\end{equation}

Images at $R\gg s$ acquire a constant factor. Away from its centre, $h=e^{-\kappa r}/r$ obeys $\nabla^2h=\kappa^2h$. Its average $M(t)$ over a sphere of radius $t<R$ about a point at distance $R$ therefore obeys $(tM)''=\kappa^2tM$. The solution that is finite at $t=0$ is $M(t)=M(0)\sinh(\kappa t)/(\kappa t)$. Since $\sinh(\kappa t)/(\kappa t)$ is also the angular average of $e^{\kappa t_x}$, averaging over $g$ gives the Gaussian integral $\langle e^{\kappa t_x}\rangle=e^{\kappa^2s^2}$. The part of $g$ beyond $t=R$ is neglected. Each distant image interaction is thus multiplied by $e^{\kappa^2s^2}$.

Take units in which $C=\kappa=Z=1$, and let $s=0.3$. Radial quadrature of \eqref{iso} gives $E_{\rm iso}=0.5730$. Subtracting this from the sum \eqref{gauss}, without and with its $\mathbf G=0$ term, gives the errors below.

\begin{center}
\begin{tabular}{rccc}
$L$ & $\mathbf G=0$ dropped & $\mathbf G=0$ kept & $-2\pi/L^3$\\ \hline
4 & $-0.0780$ & $2.01\times10^{-2}$ & $-0.0982$\\
6 & $-0.0276$ & $1.53\times10^{-3}$ & $-0.0291$\\
8 & $-0.01213$ & $1.45\times10^{-4}$ & $-0.01227$\\
10 & $-0.00627$ & $1.52\times10^{-5}$ & $-0.00628$\\
12 & $-0.00363$ & $1.70\times10^{-6}$ & $-0.00364$
\end{tabular}
\end{center}

From $L=4$ to $L=12$ the error with the term kept falls by a factor of about 12\,000. With the term dropped it falls by about 21. Between $L=10$ and 12 the latter follows the power $L^{-2.99}$. The small departure from $-3$ comes from the remaining images, which at $L=10$ reduce the magnitude of the error by 0.24\%.

\subsection{What the missing term means}

The $\mathbf G=0$ coefficient is the cell average of the potential. Dropping it forces that average to zero. The true average is positive for a positive charge, because every cell holds a complete screened potential. The whole curve is therefore pushed down by $4\pi ZC/(\kappa^2\Omega)$, and far from the charge the potential settles at this negative value instead of at zero. In the Gaussian example with $L=10$, the potential at the cell corner is $-0.0124$, against a plateau value $-4\pi/L^3=-0.0126$. The difference is the tails of the surrounding charges.

The same energy results from adding a uniform background of total charge $-Z$ per cell. Every part of this background also interacts through the Yukawa law. Using $\int e^{-\kappa r}r^{-1}d^3r=4\pi/\kappa^2$ from \eqref{ft}, the added energies per cell are
\begin{align}
E_{\text{charge--background}}&=-\frac{Z}{\Omega}\,ZC\,\frac{4\pi}{\kappa^2}
=-\frac{4\pi Z^2C}{\kappa^2\Omega},\notag\\
E_{\text{background--self}}&=\frac12\left(\frac Z\Omega\right)^2\!\Omega\, C\,
\frac{4\pi}{\kappa^2}=+\frac{2\pi Z^2C}{\kappa^2\Omega}.
\label{background}
\end{align}
Their sum is the first part of \eqref{main}. The self-energy of the background returns half of the attraction, which is the origin of the factor $2\pi$ in place of $4\pi$.

For several charges $Z_i$ in one cell, the $\mathbf G=0$ energy is $2\pi C(\sum_iZ_i)^2/(\kappa^2\Omega)$. It vanishes when the cell has no net charge. For Gaussian charges $+1$ and $-1$ a distance 4 apart, with $L=12$ and the same units as before, the error relative to the isolated pair is $-4.4\times10^{-5}$. A single charge in that cell has the error $-3.6\times10^{-3}$. The inverse-volume error thus requires a net charge.

\subsection{When the cell is smaller than the screening length}

The two parts of \eqref{main} must be taken together when $\kappa L$ is small. Define
\begin{equation}
\Delta E=-\frac{Z^2C}{2L}f(\kappa L),\qquad
f(x)=\frac{4\pi}{x^2}-\sum_{\mathbf n\ne0}\frac{e^{-xn}}{n}.
\label{f}
\end{equation}
For large $x$ the sum is negligible and $f\to4\pi/x^2$, which restores the inverse-volume law. For small $x$ apply \eqref{poisson} to a cell of unit side, with $\mathbf G=2\pi\mathbf n$:
\begin{equation}
-f(x)=\lim_{r\to0}\left[4\pi\sum_{\mathbf G\ne0}
\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2+x^2}-\frac{e^{-xr}}r\right].
\end{equation}
Use $1/(G^2+x^2)=1/G^2-x^2/G^4+O(x^4/G^6)$ and $e^{-xr}/r=1/r-x+O(r)$. Then
\begin{equation}
f(x)=\alpha-x+c\,x^2+O(x^4),\qquad
c=4\pi\sum_{\mathbf G\ne0}\frac1{G^4}=0.1333,
\label{small}
\end{equation}
where
$-\alpha=\lim_{r\to0}[4\pi\sum_{\mathbf G\ne0}e^{i\mathbf G\cdot\mathbf r}/G^2-1/r]$. Ewald summation gives $\alpha=2.8373$, the Madelung constant of a point charge in a uniform background on the simple cubic lattice. At $x=0.5$ the series gives $2.8373-0.5+0.0333=2.3706$, and direct summation of \eqref{f} gives 2.3705.

As $\kappa L\to0$ the error tends to $-\alpha Z^2C/(2L)$, which falls as $1/L$. The two parts of \eqref{main} diverge separately in this limit, and their divergences cancel. The inverse-volume law belongs to the opposite regime, $\kappa L\gg1$.

\section{Free carriers and a doped SiC cell}

\subsection{Results carried over}

A charge $Ze$ in a cell of volume $\Omega=L^3$ has potential $ZCe^{-\kappa r}/r$ when isolated, with $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$. Potentials are energies of a positive elementary test charge. Dropping $\mathbf G=0$ makes the cell average of the potential zero and changes the energy, relative to the isolated charge, by
\begin{equation}
\Delta E=-\frac{2\pi Z^2C}{\kappa^2\Omega}
+\frac{Z^2C}{2}\sum_{\mathbf R\ne0}\frac{e^{-\kappa R}}R .
\label{again}
\end{equation}
What follows expresses the first part through the properties of the carriers and finds where linear screening ceases to be adequate.

For a Yukawa-screened charge with $\kappa L\gg1$, the size error comes almost entirely from the omitted $\mathbf G=0$ term and falls as the inverse volume, while the image energy is exponentially small. It remains to express that term through the properties of the carriers, to evaluate it for the SiC model, and to find where linear screening fails.
